# How Interface States Add to the Subthreshold Swing: verification in Python

```python
"""
Result under test: interface states of flat density D raise the subthreshold
swing S = dVG/dlog10(I) by  dS = ln(10) * phi_t * C_it / C_ox,
with phi_t = kB*T/q, C_it = q*D (D per cm^2 per eV, so q*D is in F/cm^2),
C_ox = eps_ox / t.  For 300 K, t = 1 nm, D = 1e12 this is about 2.8 mV/decade.
Independent road: solve the electrostatics of two model transistors at
neighbouring gate voltages and read the swing from their mobile charge.
Units: V, eV, cm, C/cm^2, F/cm^2.  psi = surface potential.
mu = Fermi level measured from midgap at the surface.
Small drain bias and constant mobility: current is proportional to sheet charge.
Electrons are treated classically: quantum confinement, which would raise the
swing of the doped bulk body somewhat, is left out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

q = const.e
T = 300.0
phi_t = const.k * T / q
eps0 = const.epsilon_0 / 100.0          # F/cm
eps_ox = 3.9 * eps0
t_ox = 1.0e-7                           # cm
D_it = 1.0e12                           # per cm^2 per eV
gap = 1.1                               # eV, model value
n_i = 1.0e10                            # per cm^3, model value
film_thickness = 5.0e-7                 # cm
N_A = 1.0e17                            # per cm^3
eps_s = 12.0 * eps0
phi_F = phi_t * np.log(N_A / n_i)
n_0 = n_i**2 / N_A
nodes, weights = np.polynomial.legendre.leggauss(200)


def integrate(function, low, high):
    energy = 0.5 * (high - low) * nodes + 0.5 * (high + low)
    return 0.5 * (high - low) * np.dot(weights, function(energy))


def interface_charge(mu, density, neutral=0.0, low=-gap / 2, high=gap / 2):
    """Donor-like states below the neutral level, acceptor-like above it."""
    empty_donors = integrate(lambda e: expit((e - mu) / phi_t), low, neutral)
    full_acceptors = integrate(lambda e: expit((mu - e) / phi_t), neutral, high)
    return q * density * (empty_donors - full_acceptors)


def film_sheet(psi):
    return q * n_i * film_thickness * np.exp(psi / phi_t)


def film_gate(psi, density, thickness=t_ox, **states):
    charge = -film_sheet(psi) + interface_charge(psi, density, **states)
    return psi - charge * thickness / eps_ox


def bulk_field(psi):
    """First integral of Poisson's equation in a uniformly doped p-type body."""
    u = psi / phi_t
    holes_and_dopants = np.expm1(-u) + u
    electrons = (n_0 / N_A) * (np.expm1(u) - u)
    return np.sqrt(2 * q * N_A * phi_t / eps_s * (holes_and_dopants + electrons))


def bulk_sheet(psi):
    """Excess electron charge, integrated over depth by changing variable to psi."""
    value, _ = quad(lambda p: n_0 * np.expm1(p / phi_t) / bulk_field(p),
                    0.01 * phi_t, psi, epsabs=0.0, epsrel=1e-11, limit=200)
    return q * value


def bulk_gate(psi, density):
    charge = -eps_s * bulk_field(psi) + interface_charge(psi - phi_F, density)
    return psi - charge * t_ox / eps_ox


def swing(gate, sheet, psi):
    """Swing in mV/decade from two solved gate voltages 1 mV apart."""
    half_step = 0.5e-3
    centre = gate(psi)
    logs = []
    for voltage in (centre - half_step, centre + half_step):
        solved = brentq(lambda p: gate(p) - voltage, psi - 0.05, psi + 0.05,
                        xtol=1e-14, rtol=1e-14)
        logs.append(np.log10(sheet(solved)))
    return 1000 * 2 * half_step / (logs[1] - logs[0])


# Formula side
C_ox = eps_ox / t_ox
C_it = q * D_it
ideal = 1000 * np.log(10) * phi_t
dS_formula = ideal * C_it / C_ox
assert abs(dS_formula - 2.8) < 0.05     # the rounded claim

# Capacitance of the states from the integrated charge
psi_film = 0.2
h = 1e-4
C_it_numeric = -(interface_charge(psi_film + h, D_it)
                 - interface_charge(psi_film - h, D_it)) / (2 * h)
assert abs(C_it_numeric / C_it - 1) < 1e-4

# Thin undoped film


def film_swing(density, thickness=t_ox, **states):
    return swing(lambda p: film_gate(p, density, thickness, **states),
                 film_sheet, psi_film)


S_film_clean = film_swing(0.0)
S_film_states = film_swing(D_it)
dS_film = S_film_states - S_film_clean
assert abs(S_film_clean - ideal) < 0.01
assert abs(dS_film - dS_formula) < 1e-3

# Proportionality to density and thickness
dS_ten = film_swing(10 * D_it) - S_film_clean
dS_thick = film_swing(D_it, 2 * t_ox) - film_swing(0.0, 2 * t_ox)
assert abs(dS_ten / dS_formula - 10) < 0.01
assert abs(dS_thick / dS_formula - 2) < 0.002

# The neutral level moves the curve but not its slope
other_neutral = 0.3
dS_neutral = film_swing(D_it, neutral=other_neutral) - S_film_clean
clean_voltage = film_gate(psi_film, 0.0)
shift_mid = 1000 * (film_gate(psi_film, D_it) - clean_voltage)
shift_other = 1000 * (film_gate(psi_film, D_it, neutral=other_neutral)
                      - clean_voltage)
assert abs(dS_neutral - dS_film) < 1e-3
assert abs(shift_mid - shift_other) > 5

# Only states near the Fermi level matter
half_widths = (0.05, 0.15)
window_results = []
for w in half_widths:
    dS_window = film_swing(D_it, neutral=psi_film, low=psi_film - w,
                           high=psi_film + w) - S_film_clean
    fraction = dS_window / dS_film
    assert abs(fraction - np.tanh(w / (2 * phi_t))) < 2e-3
    window_results.append(fraction)

# Doped bulk body
psi_bulk = 0.6
u_bulk = psi_bulk / phi_t
field_slope = (bulk_field(psi_bulk + h)**2 - bulk_field(psi_bulk - h)**2) / (4 * h)
space_charge = q * (N_A * -np.expm1(-u_bulk) + n_0 * np.expm1(u_bulk))
assert abs(field_slope * eps_s / space_charge - 1) < 1e-5

S_bulk_clean = swing(lambda p: bulk_gate(p, 0.0), bulk_sheet, psi_bulk)
S_bulk_states = swing(lambda p: bulk_gate(p, D_it), bulk_sheet, psi_bulk)
dS_bulk = S_bulk_states - S_bulk_clean
slope_factor = 1 - 1 / (2 * (u_bulk - 1))
C_dep = np.sqrt(eps_s * q * N_A / (2 * (psi_bulk - phi_t)))
S_bulk_formula = ideal * (1 + C_dep / C_ox) / slope_factor
dS_bulk_formula = dS_formula / slope_factor
# Tolerance covers the next term, of order 1/(2*(u-1)^2), about 0.001
assert abs(S_bulk_clean / S_bulk_formula - 1) < 3e-3
assert abs(dS_bulk / dS_bulk_formula - 1) < 3e-3
assert dS_bulk > 1.01 * dS_formula

print(f"Temperature: {T:.0f} K")
print(f"Equivalent oxide thickness: {t_ox * 1e7:.1f} nm")
print(f"Interface-state density: {D_it:.1e} per cm^2 per eV")
print(f"Thermal voltage: {1000 * phi_t:.3f} mV")
print(f"Oxide capacitance: {C_ox * 1e6:.4f} uF/cm^2")
print(f"Interface-state capacitance, formula: {C_it * 1e6:.5f} uF/cm^2")
print(f"Interface-state capacitance, integrated: {C_it_numeric * 1e6:.5f} uF/cm^2")
print(f"Capacitance ratio C_it/C_ox: {C_it / C_ox:.5f}")
print(f"Ideal swing ln(10)*kT/q: {ideal:.3f} mV/decade")
print(f"Added swing, formula: {dS_formula:.4f} mV/decade")
print(f"Model gap: {gap:.2f} eV")
print(f"Model intrinsic density: {n_i:.1e} per cm^3")
print(f"Film thickness: {film_thickness * 1e7:.1f} nm")
print(f"Film surface potential: {psi_film:.2f} V")
print(f"Film swing without states: {S_film_clean:.3f} mV/decade")
print(f"Film swing with states: {S_film_states:.3f} mV/decade")
print(f"Film added swing: {dS_film:.4f} mV/decade")
print(f"Film added swing, ten times the density: {dS_ten:.3f} mV/decade")
print(f"Film added swing, twice the thickness: {dS_thick:.4f} mV/decade")
print(f"Gate shift, neutral level at midgap: {shift_mid:.2f} mV")
print(f"Gate shift, neutral level {other_neutral:.1f} eV above: {shift_other:.2f} mV")
print(f"Added swing with that higher neutral level: {dS_neutral:.4f} mV/decade")
for w, fraction in zip(half_widths, window_results):
    print(f"Fraction from states within {w:.2f} eV of Fermi level: {fraction:.4f}")
print(f"Bulk doping: {N_A:.1e} per cm^3")
print(f"Bulk relative permittivity: {eps_s / eps0:.1f}")
print(f"Bulk Fermi potential: {phi_F:.4f} V")
print(f"Bulk surface potential: {psi_bulk:.2f} V")
print(f"Bulk reduced potential u: {u_bulk:.3f}")
print(f"Bulk slope factor 1-1/(2(u-1)): {slope_factor:.4f}")
print(f"Depletion capacitance: {C_dep * 1e6:.4f} uF/cm^2")
print(f"Bulk swing without states, solved: {S_bulk_clean:.3f} mV/decade")
print(f"Bulk swing without states, formula: {S_bulk_formula:.3f} mV/decade")
print(f"Bulk swing with states, solved: {S_bulk_states:.3f} mV/decade")
print(f"Bulk added swing, solved: {dS_bulk:.4f} mV/decade")
print(f"Bulk added swing, corrected formula: {dS_bulk_formula:.4f} mV/decade")
print("OK")
```

Printed output:

```
Temperature: 300 K
Equivalent oxide thickness: 1.0 nm
Interface-state density: 1.0e+12 per cm^2 per eV
Thermal voltage: 25.852 mV
Oxide capacitance: 3.4531 uF/cm^2
Interface-state capacitance, formula: 0.16022 uF/cm^2
Interface-state capacitance, integrated: 0.16022 uF/cm^2
Capacitance ratio C_it/C_ox: 0.04640
Ideal swing ln(10)*kT/q: 59.526 mV/decade
Added swing, formula: 2.7619 mV/decade
Model gap: 1.10 eV
Model intrinsic density: 1.0e+10 per cm^3
Film thickness: 5.0 nm
Film surface potential: 0.20 V
Film swing without states: 59.528 mV/decade
Film swing with states: 62.290 mV/decade
Film added swing: 2.7619 mV/decade
Film added swing, ten times the density: 27.619 mV/decade
Film added swing, twice the thickness: 5.5238 mV/decade
Gate shift, neutral level at midgap: 9.28 mV
Gate shift, neutral level 0.3 eV above: -4.64 mV
Added swing with that higher neutral level: 2.7619 mV/decade
Fraction from states within 0.05 eV of Fermi level: 0.7474
Fraction from states within 0.15 eV of Fermi level: 0.9940
Bulk doping: 1.0e+17 per cm^3
Bulk relative permittivity: 12.0
Bulk Fermi potential: 0.4167 V
Bulk surface potential: 0.60 V
Bulk reduced potential u: 23.209
Bulk slope factor 1-1/(2(u-1)): 0.9775
Depletion capacitance: 0.1218 uF/cm^2
Bulk swing without states, solved: 63.119 mV/decade
Bulk swing without states, formula: 63.045 mV/decade
Bulk swing with states, solved: 65.948 mV/decade
Bulk added swing, solved: 2.8288 mV/decade
Bulk added swing, corrected formula: 2.8255 mV/decade
OK
```
